# Why ideal axisymmetric stagnation flow coats a uniform-temperature wafer evenly: verification in Python

```python
"""Uniform deposition in axisymmetric stagnation flow.

Result under test: v_r = r V(z) admits T(z), x(z) and a deposition flux
N = x_in / [1/(c_s k) + integral(E/(c D), 0..H) + E(H)/C_in],
E(z) = exp(-integral(C/(c D), 0..z)), the same at every radius.
z: height above wafer; H: gap; C: downward molar flux; c: concentration;
D: silane diffusivity; k: surface reaction speed; x: silane mole fraction.
Scaled flow: f = C/C_in, v = V H/W, theta = T/T_in, W = inlet speed.
The carrier is hydrogen; silane is a trace gas. SI units internally.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, cumulative_trapezoid
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# ---- Symbolic reduction of the full axisymmetric momentum equations ----
r, z, n, grav = sp.symbols("r z n g", positive=True)
rho, mu, V, w = [sp.Function(name)(z) for name in ("rho", "mu", "V", "w")]
u = r * V
div = sp.diff(r * u, r) / r + sp.diff(w, z)
t_rr = mu * (2 * sp.diff(u, r) - 2 * div / 3)
t_pp = mu * (2 * u / r - 2 * div / 3)
t_zz = mu * (2 * sp.diff(w, z) - 2 * div / 3)
t_rz = mu * (sp.diff(u, z) + sp.diff(w, r))
dp_dr = (sp.diff(r * t_rr, r) / r - t_pp / r + sp.diff(t_rz, z)
         - rho * (u * sp.diff(u, r) + w * sp.diff(u, z)))
dp_dz = (sp.diff(r * t_rz, r) / r + sp.diff(t_zz, z)
         - rho * (u * sp.diff(w, r) + w * sp.diff(w, z)) - rho * grav)
reduced = sp.diff(mu * sp.diff(V, z), z) - rho * (V**2 + w * sp.diff(V, z))
assert sp.simplify(dp_dr / r - reduced) == 0
assert sp.simplify(sp.diff(dp_dz, r)) == 0
outflow = sp.diff(r * r**n, r) / r
assert sp.simplify(sp.diff(outflow, r).subs(n, 1)) == 0
for other in (sp.Rational(1, 2), 2, 3):
    assert sp.simplify(sp.diff(outflow.subs(n, other), r)) != 0

# ---- Chosen parameters, rough regime of silicon epitaxy ----
R_gas = const.R
M_H2, M_silane = 2.016e-3, 32.12e-3
p0 = 80 * const.torr
T_in, T_s = 300.0, 1300.0
H, W = 0.020, 0.40
R_wafer, R_head = 0.050, 0.075
x_in, k_s = 1.0e-3, 5.0
mu_in, mu_power, Pr = 8.9e-6, 0.68, 0.70
D_atm, D_power = 0.60e-4, 1.70
D_in = D_atm * const.atm / p0
c_in = p0 / (R_gas * T_in)
c_s = p0 / (R_gas * T_s)
rho_in = c_in * M_H2
C_in = c_in * W
Re = rho_in * W * H / mu_in
molar_volume = const.physical_constants["molar volume of silicon"][0]
to_nm_min = molar_volume * 1e9 * 60


# ---- Similarity flow and temperature ----
def flow_rhs(zeta, y, par):
    f, v, s, th, q = y
    visc = th**mu_power
    return np.array([2 * v / th, s / visc,
                     Re * (v**2 / th - f * s / visc - par[0]),
                     q / visc, -Pr * Re * f * q / visc])


def flow_bc(a, b, par):
    return np.array([a[0], a[1], a[3] - T_s / T_in,
                     b[0] - 1, b[1], b[3] - 1])


g0 = np.linspace(0, 1, 81)
th0 = T_s / T_in + (1 - T_s / T_in) * g0
guess = np.array([g0**2 * (3 - 2 * g0), 6 * g0 * (1 - g0),
                  th0**mu_power * (6 - 12 * g0), th0,
                  th0**mu_power * (1 - T_s / T_in)])
sol = solve_bvp(flow_rhs, flow_bc, g0, guess, p=[5.0], tol=1e-7,
                max_nodes=20000)
assert sol.success
again = solve_ivp(lambda t, y: flow_rhs(t, y, sol.p), (0, 1), sol.sol(0.0),
                  rtol=1e-9, atol=1e-11)
assert np.allclose(again.y[[0, 1, 3], -1], [1, 0, 1], atol=1e-3)

# ---- Deposition flux from the resistance formula ----
zz = np.linspace(0, H, 8001)
f, v, s, th, q = sol.sol(zz / H)
cD = c_in * D_in * th**(D_power - 1)
E = np.exp(-cumulative_trapezoid(C_in * f / cD, zz, initial=0))
gas_part = cumulative_trapezoid(E / cD, zz, initial=0)
res_surface, res_gas, res_inlet = 1 / (c_s * k_s), gas_part[-1], E[-1] / C_in
res_total = res_surface + res_gas + res_inlet
N = x_in / res_total
N_limit = x_in / (res_gas + res_inlet)
x = N * (res_surface + gas_part)
outflow_silane = 2 * np.trapezoid(c_in / th * v * W / H * x, zz) \
    if hasattr(np, "trapezoid") else \
    2 * np.trapz(c_in / th * v * W / H * x, zz)
assert abs((N + outflow_silane) / (C_in * x_in) - 1) < 1e-4

# ---- Parcel trajectories: age and radial spreading ----
z_stop = 0.002


def parcel(t, y):
    ff, vv, _, tt, _ = sol.sol(y[1] / H)
    return [y[0] * vv * W / H, -W * ff * tt]


def reached(t, y):
    return y[1] - z_stop


reached.terminal = True
spread_formula = 1 / np.sqrt(sol.sol(z_stop / H)[0])
ages = []
for r_start in (0.005, 0.015):
    path = solve_ivp(parcel, (0, 10), [r_start, H], events=reached,
                     rtol=1e-8, atol=1e-11)
    assert len(path.t_events[0]) == 1
    ages.append(path.t_events[0][0])
    spread = path.y_events[0][0][0] / r_start
    assert abs(spread / spread_formula - 1) < 1e-3
assert abs(ages[0] / ages[1] - 1) < 1e-4


# ---- Shooting solution with thermal diffusion and gas conversion ----
def shoot(alpha=0.0, gas_rate=0.0, speed_B=5.0, act_T=25000.0):
    """A is silane, B its product; returns their total deposition flux."""
    def rhs(height, y):
        ff, _, _, tt, qq = sol.sol(height / H)
        cond = c_in * D_in * tt**(D_power - 1)
        dlnT = qq / tt**(mu_power + 1) / H
        dA = y[1] / cond - alpha * y[0] * dlnT
        dB = y[3] / cond - alpha * y[2] * dlnT
        rate = gas_rate * np.exp(-act_T * (1 / (T_in * tt) - 1 / T_s))
        loss = rate * c_in / tt * y[0]
        return [dA, -C_in * ff * dA + loss, dB, -C_in * ff * dB - loss]
    columns = []
    for start in ([1, c_s * k_s, 0, 0], [0, 0, 1, c_s * speed_B]):
        end = solve_ivp(rhs, (0, H), start, rtol=1e-8, atol=1e-11).y[:, -1]
        columns.append([C_in * end[0] + end[1], C_in * end[2] + end[3]])
    amp = np.linalg.solve(np.array(columns).T, [C_in * x_in, 0.0])
    return c_s * (k_s * amp[0] + speed_B * amp[1])


assert abs(shoot() / N - 1) < 1e-4
alpha_T = 0.5
N_soret = shoot(alpha=alpha_T)
assert N_soret < N
gas_rate = 300.0
speed_B = np.sqrt(8 * R_gas * T_s / (np.pi * M_silane)) / 4
N_convert = shoot(gas_rate=gas_rate, speed_B=speed_B)
assert N < N_convert < N_limit


# ---- Two-dimensional finite-volume balance, radial diffusion included ----
def disc(nr, nz, heat=False, bend=0.0, edge=None, speed=None):
    """Flux to the wafer versus radius. bend alters v_r away from r V(z);
    edge is a value imposed at the outer boundary (None: free outflow).
    Gas properties stay those of the similarity temperature profile."""
    rf, dr = np.linspace(0, R_head, nr + 1, retstep=True)
    zf, dz = np.linspace(0, H, nz + 1, retstep=True)
    rc, zc = (rf[1:] + rf[:-1]) / 2, (zf[1:] + zf[:-1]) / 2
    base, power = ((mu_in / (Pr * M_H2), mu_power) if heat
                   else (c_in * D_in, D_power - 1))
    gam_f = base * sol.sol(zf / H)[3]**power
    gam_c = base * sol.sol(zc / H)[3]**power
    Cf = C_in * sol.sol(zf / H)[0]
    shape = rf**2 * (1 + bend * (rf / R_wafer)**2)
    flow_area, area = np.diff(shape) / 2, np.diff(rf**2) / 2
    ids = np.arange(nr * nz).reshape(nr, nz)
    rows, cols, vals = [], [], []
    diag, rhs = np.zeros((nr, nz)), np.zeros((nr, nz))

    def link(a, b, flow, cond):
        a, b, flow, cond = [m.ravel() for m in (a, b, flow, cond)]
        for i, j, val in ((a, a, flow / 2 + cond), (a, b, flow / 2 - cond),
                          (b, a, -flow / 2 - cond), (b, b, cond - flow / 2)):
            rows.append(i)
            cols.append(j)
            vals.append(val)

    link(ids[:, 1:], ids[:, :-1], np.outer(flow_area, Cf[1:-1]),
         np.outer(area, gam_f[1:-1]) / dz)
    link(ids[:-1], ids[1:], np.outer(shape[1:-1], np.diff(Cf)) / 2,
         np.outer(rf[1:-1], gam_c) * dz / dr)
    top, bottom = (T_in, T_s) if heat else (x_in, 0.0)
    rhs[:, -1] += flow_area * Cf[-1] * top
    if heat:
        cond = area * gam_f[-1] / (dz / 2)
        diag[:, -1] += cond
        rhs[:, -1] += cond * top
    local_k = k_s * np.ones(nr) if speed is None else speed(rc)
    extra = np.zeros(nr) if heat else 1 / (c_s * local_k)
    wall = 1 / (dz / 2 / gam_f[0] + extra)
    diag[:, 0] += area * wall
    rhs[:, 0] += area * wall * bottom
    out = shape[-1] * np.diff(Cf) / 2
    if edge is None:
        diag[-1] += out
    else:
        cond = 2 * R_head * gam_c * dz / dr
        diag[-1] += cond
        rhs[-1] += (cond - out) * edge
    rows.append(ids.ravel())
    cols.append(ids.ravel())
    vals.append(diag.ravel())
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(nr * nz, nr * nz)).tocsc()
    phi = spsolve(matrix, rhs.ravel()).reshape(nr, nz)
    flux = wall * (phi[:, 0] - bottom)
    return flux[0], np.interp(R_wafer, rc, flux)


coarse, _ = disc(75, 80, edge=0.0)
centre, rim = disc(150, 160, edge=0.0)
assert abs(centre / N - 1) < 2e-3
assert abs(rim / centre - 1) < 0.02
heat_centre, heat_rim = disc(150, 160, heat=True, edge=T_in)
heat_1d = mu_in / (Pr * M_H2) * T_in / H * sol.sol(0.0)[4]
assert abs(heat_centre / heat_1d - 1) < 2e-3
assert abs(heat_rim / heat_centre - 1) < 0.03
bend = 0.10
bent_centre, bent_rim = disc(75, 80, bend=bend)
assert bent_rim / bent_centre > 1.02

# ---- Wafer 5 K hotter at its rim, thermally activated surface step ----
# Gas temperature and c_s are held fixed, and the surface beyond the wafer
# stays at the rim temperature. On this coarse mesh the second digit of the
# growth excess is uncertain.
dT_rim, E_act = 5.0, 1.0
kB_eV = const.k / const.e


def hot_speed(radius):
    local_T = T_s + dT_rim * np.minimum(radius / R_wafer, 1)**2
    return k_s * np.exp(E_act / kB_eV * (1 / T_s - 1 / local_T))


hot_centre, hot_rim = disc(75, 80, speed=hot_speed)
k_ratio = hot_speed(R_wafer) / k_s
assert 1 < hot_rim / hot_centre < k_ratio

# ---- Slowest creeping-flow edge mode between two plates ----
# Constant properties and no inertia. Inertia slows the decay, so somewhat
# more of the edge disturbance reaches the wafer than this estimate gives.
root = complex(mp.findroot(lambda m: mp.sin(m) + m, mp.mpc(4.2, 2.2)))
basis = [Polynomial([1, 0, -1])**2 * Polynomial([0, 1])**(2 * i)
         for i in range(8)]


def overlap(order):
    result = np.zeros((8, 8))
    for i, a in enumerate(basis):
        for j, b in enumerate(basis):
            prim = (a * (b.deriv(order) if order else b)).integ()
            result[i, j] = prim(1.0) - prim(-1.0)
    return result


A4, A2, A0 = overlap(4), overlap(2), overlap(0)
companion = np.block([[np.zeros((8, 8)), np.eye(8)],
                      [-np.linalg.solve(A0, A4),
                       -2 * np.linalg.solve(A0, A2)]])
modes = 2 * np.sqrt(np.linalg.eigvals(companion).astype(complex))
slowest = modes[np.argmin(modes.real)]
assert abs(slowest.real - root.real) < 1e-2
assert abs(abs(slowest.imag) - abs(root.imag)) < 1e-2
edge_flow = np.exp(-root.real * (R_head - R_wafer) / H)

# ---- Sizes of other neglected effects ----
A_press = sol.p[0] * rho_in * W**2 / H**2
dp_rel = 0.5 * A_press * R_wafer**2 / p0
nu_in = mu_in / rho_in
Ra = const.g * (T_s - T_in) / T_in * H**3 / (nu_in * nu_in / Pr)
mu_s = mu_in * (T_s / T_in)**mu_power
free_path = mu_s / p0 * np.sqrt(np.pi * R_gas * T_s / (2 * M_H2))
loading = x_in * (M_silane / M_H2 - 1)
slm = (W * np.pi * R_head**2 * p0 / const.atm * 273.15 / T_in) * 6e4
reaction_probability = k_s / speed_B

print(f"pressure {p0/const.torr:.0f} Torr; gap {H*1e3:.0f} mm")
print(f"wafer {T_s:.0f} K; inlet {T_in:.0f} K; speed {W:.2f} m/s")
print(f"radii: wafer {R_wafer*1e3:.0f} mm, inlet {R_head*1e3:.0f} mm")
print(f"silane inlet mole fraction {x_in:.1e}")
print(f"surface reaction speed {k_s:.1f} m/s")
print(f"equivalent reaction probability {reaction_probability:.4f}")
print(f"H2 viscosity at inlet {mu_in:.2e} Pa s, T power {mu_power}")
print(f"Prandtl number {Pr:.2f}")
print(f"D at 300 K, 1 atm {D_atm*1e4:.2f} cm2/s, T power {D_power}")
print(f"D at inlet {D_in*1e4:.2f} cm2/s")
print(f"D at wafer {D_in*(T_s/T_in)**D_power*1e4:.1f} cm2/s")
print(f"inlet concentration {c_in:.3f} mol/m3")
print(f"total gas flow {slm:.1f} standard L/min (0 C, 1 atm)")
print(f"inlet Reynolds number {Re:.2f}")
print(f"inlet species Peclet number {W*H/D_in:.2f}")
print(f"radial pressure coefficient A {A_press:.2f} Pa/m2")
print("z mm | T K | V 1/s | down speed m/s | x/x_in")
for height in (0.0, 0.002, 0.005, 0.010, 0.015, 0.020):
    a = sol.sol(height / H)
    xr = np.interp(height, zz, x) / x_in
    print(f"{height*1e3:.0f} | {a[3]*T_in:.0f} | {abs(a[1])*W/H:.2f} | "
          f"{abs(W*a[0]*a[3]):.4f} | {xr:.4f}")
print(f"age at 2 mm height {ages[0]*1e3:.2f} ms, both start radii")
print(f"radius growth on reaching 2 mm {spread_formula:.3f} times")
print(f"surface resistance {res_surface:.4f} m2 s/mol")
print(f"gas resistance {res_gas:.4f} m2 s/mol")
print(f"inlet resistance {res_inlet:.4f} m2 s/mol")
print(f"silane supply {C_in*x_in:.4e} mol/m2/s")
print(f"deposition flux {N:.4e} mol/m2/s")
print(f"silane outflow per area {outflow_silane:.4e} mol/m2/s")
print(f"silicon molar volume {molar_volume*1e6:.3f} cm3/mol")
print(f"growth rate {N*to_nm_min:.1f} nm/min")
print(f"fraction of supplied silane deposited {N/(C_in*x_in):.4f}")
print(f"2D centre growth, coarse mesh {coarse*to_nm_min:.2f} nm/min")
print(f"2D centre growth, fine mesh {centre*to_nm_min:.2f} nm/min")
print(f"2D mesh shift {100*(centre/coarse-1):.4f} %")
print(f"silane-free edge: rim growth change {100*(rim/centre-1):.1e} %")
print(f"300 K edge, fixed conductivity: rim heat-flux change {100*(heat_rim/heat_centre-1):.1e} %")
print(f"bent flow: rim down speed excess {200*bend:.0f} %")
print(f"bent flow, fixed gas T: rim growth excess {100*(bent_rim/bent_centre-1):.2f} %")
print(f"hot rim {dT_rim:.0f} K, activation {E_act:.1f} eV")
print(f"hot rim: surface speed excess {100*(k_ratio-1):.2f} %")
print(f"hot rim, fixed gas T: growth excess {100*(hot_rim/hot_centre-1):.2f} %")
print(f"thermal diffusion factor {alpha_T:.1f}: "
      f"growth {N_soret*to_nm_min:.1f} nm/min")
print(f"gas conversion {gas_rate:.0f} 1/s at wafer T: "
      f"{N_convert*to_nm_min:.1f} nm/min")
print(f"transport-limited growth {N_limit*to_nm_min:.1f} nm/min")
print(f"creeping-flow edge mode s = {root.real:.3f} + {abs(root.imag):.3f} i")
print(f"creeping-flow edge mode left at wafer rim {100*edge_flow:.2f} %")
print(f"gas density increase due to silane {100*loading:.2f} %")
print(f"radial pressure drop / pressure {dp_rel:.1e}")
print(f"mean free path at wafer {free_path*1e6:.1f} um")
print(f"Rayleigh number, cold-gas properties {Ra:.0f}")
print("all good")
```

Running it gives:

```
pressure 80 Torr; gap 20 mm
wafer 1300 K; inlet 300 K; speed 0.40 m/s
radii: wafer 50 mm, inlet 75 mm
silane inlet mole fraction 1.0e-03
surface reaction speed 5.0 m/s
equivalent reaction probability 0.0216
H2 viscosity at inlet 8.90e-06 Pa s, T power 0.68
Prandtl number 0.70
D at 300 K, 1 atm 0.60 cm2/s, T power 1.7
D at inlet 5.70 cm2/s
D at wafer 68.9 cm2/s
inlet concentration 4.276 mol/m3
total gas flow 40.6 standard L/min (0 C, 1 atm)
inlet Reynolds number 7.75
inlet species Peclet number 14.04
radial pressure coefficient A 17.71 Pa/m2
z mm | T K | V 1/s | down speed m/s | x/x_in
0 | 1300 | 0.00 | 0.0000 | 0.0837
2 | 1202 | 12.42 | 0.0249 | 0.2084
5 | 1046 | 26.39 | 0.1337 | 0.4065
10 | 762 | 35.37 | 0.3748 | 0.7333
15 | 485 | 24.96 | 0.4879 | 0.9453
20 | 300 | 0.00 | 0.4000 | 0.9970
age at 2 mm height 94.15 ms, both start radii
radius growth on reaching 2 mm 8.016 times
surface resistance 0.2027 m2 s/mol
gas resistance 2.2109 m2 s/mol
inlet resistance 0.0074 m2 s/mol
silane supply 1.7104e-03 mol/m2/s
deposition flux 4.1306e-04 mol/m2/s
silane outflow per area 1.2973e-03 mol/m2/s
silicon molar volume 12.059 cm3/mol
growth rate 298.9 nm/min
fraction of supplied silane deposited 0.2415
2D centre growth, coarse mesh 298.87 nm/min
2D centre growth, fine mesh 298.87 nm/min
2D mesh shift -0.0020 %
silane-free edge: rim growth change -5.0e-03 %
300 K edge, fixed conductivity: rim heat-flux change 1.7e-01 %
bent flow: rim down speed excess 20 %
bent flow, fixed gas T: rim growth excess 4.20 %
hot rim 5 K, activation 1.0 eV
hot rim: surface speed excess 3.48 %
hot rim, fixed gas T: growth excess 0.44 %
thermal diffusion factor 0.5: growth 259.4 nm/min
gas conversion 300 1/s at wafer T: 301.8 nm/min
transport-limited growth 326.2 nm/min
creeping-flow edge mode s = 4.212 + 2.251 i
creeping-flow edge mode left at wafer rim 0.52 %
gas density increase due to silane 1.49 %
radial pressure drop / pressure 2.1e-06
mean free path at wafer 6.6 um
Rayleigh number, cold-gas properties 172
all good
```
